# Capacitive discharge at switching and the melting of a phase-change cell: test program

```python
"""
Result under test: a capacitance C that discharges from V1 to V2 when a
phase-change cell switches on releases E = C (V1^2 - V2^2) / 2 to the whole
discharge path. E is compared with the adiabatic melting energy
(c (Tm - T0) + L) * volume of a hemispherical dome of radius a.

Symbols: R_on cell resistance, R_s series resistance, R = R_on + R_s,
c heat capacity per volume, L latent heat per volume, Tm melting temperature,
T0 starting temperature, kappa thermal conductivity, P heating power.
Working units: V, pF, kOhm, mA, ns, mW, pJ, nm, K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

# ---------------- inputs ----------------
C, V1, V2 = 1.0, 1.2, 0.4
R_on, R_s = 0.5, 0.5
R = R_on + R_s
share = R_on / R
a = 20.0
T0, Tm = 300.0, 900.0
dT = Tm - T0
J_PER_CM3 = 1e-9            # 1 J/cm^3 expressed in pJ/nm^3
W_PER_MK = 1e-6             # 1 W/(m K) expressed in mW/(nm K)
c = 1.3 * J_PER_CM3
L = 800.0 * J_PER_CM3
kappa_low, kappa_high = 0.5 * W_PER_MK, 1.5 * W_PER_MK

# ---------------- derived formulas ----------------
E_release = 0.5 * C * (V1**2 - V2**2)
E_fixed_voltage = C * V2 * (V1 - V2)
E_resistive = 0.5 * C * (V1 - V2)**2
E_cell = E_fixed_voltage + share * E_resistive
h = c * dT + L
volume = 2 * np.pi * a**3 / 3
E_melt = h * volume
C_equal = 2 * E_melt / (V1**2 - V2**2)
a_equal = (3 * E_release / (2 * np.pi * h))**(1 / 3)


# ---------------- electrical tests ----------------
def released_by_nonlinear_path(cap):
    """Integrate V*I for a conductance that grows in time and with voltage."""
    def rhs(t, y):
        v = y[0]
        current = v / R * (1 - np.exp(-t / 0.1)) * (1 + v**2 / 0.5)
        return [-current / cap, v * current]

    def reached(t, y):
        return y[0] - V2
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 50 * R * cap + 5), [V1, 0.0], events=reached,
                    rtol=1e-9, atol=1e-12)
    assert sol.t_events[0].size == 1
    return sol.y_events[0][0][1]


assert abs(released_by_nonlinear_path(C) / E_release - 1) < 1e-6
C_root = brentq(lambda x: released_by_nonlinear_path(x) - E_melt, 0.005, 1.0)
assert abs(C_root / C_equal - 1) < 1e-5


def on_state_rhs(t, y):
    current = (y[0] - V2) / R
    return [-current / C, (V2 + R_on * current) * current]


on_state = solve_ivp(on_state_rhs, (0, 30 * R * C), [V1, 0.0],
                     rtol=1e-9, atol=1e-12)
assert abs(on_state.y[1, -1] / E_cell - 1) < 1e-6

# Supply feeding the node through a load resistor during the discharge.
R_load, V_supply = 20.0, V1


def fed_rhs(t, y):
    feed = (V_supply - y[0]) / R_load
    return [(feed - (y[0] - V2) / R) / C, y[0] * feed]


fed = solve_ivp(fed_rhs, (0, 30), [V1, 0.0], t_eval=[5.0, 30.0],
                rtol=1e-9, atol=1e-12)
E_feed = fed.y[1, 0]
V_settled = (V_supply * R + V2 * R_load) / (R + R_load)
assert abs(fed.y[0, 1] - V_settled) < 1e-6


# ---------------- heat flow with melting ----------------
def cell_power(t, r_total):
    """Power in the cell; the cell keeps the same share of the resistance."""
    current = (V1 - V2) / r_total * np.exp(-t / (r_total * C))
    return V2 * current + share * r_total * current**2


def heat_dome(power, kappa, latent, t_end, dr=0.5, r_max=200.0):
    """Radial enthalpy method, half space, uniform heating for r < a.
    Returns energy, time and centre temperature when the molten volume
    equals the dome volume (None if never), then the highest and the last
    centre temperature and the largest molten volume (followed only until it
    equals the dome volume)."""
    n = int(round(r_max / dr))
    faces = dr * np.arange(n + 1)
    vol = 2 * np.pi / 3 * np.diff(faces**3)
    conductance = kappa * 2 * np.pi * faces[1:-1]**2 / dr
    source = np.where(faces[1:] <= a + 1e-9, 1 / volume, 0.0)
    dt = min(0.2 * dr**2 * c / kappa, 1e-4)
    solid_limit = c * dT
    melt_limit = solid_limit + latent
    H = np.zeros(n)
    change = np.zeros(n)
    energy, highest, largest, melted = 0.0, T0, 0.0, None
    centre = T0
    for step in range(int(round(t_end / dt))):
        rise = (np.minimum(H, solid_limit)
                + np.maximum(H - melt_limit, 0.0)) / c
        flow = conductance * (rise[:-1] - rise[1:])
        change[:] = 0.0
        change[:-1] -= flow
        change[1:] += flow
        p = power((step + 0.5) * dt)
        H += dt * (change / vol + p * source)
        energy += p * dt
        centre = T0 + rise[0]
        highest = max(highest, centre)
        if latent > 0 and melted is None and H[0] > solid_limit:
            part = np.minimum(np.maximum(H - solid_limit, 0.0) / latent, 1.0)
            molten = part @ vol
            largest = max(largest, molten)
            if molten >= volume * (1 - 1e-9):
                melted = (energy, (step + 1) * dt, centre)
    return melted, highest, centre, largest


# Solver against the heat-kernel integral (no latent heat, constant power).
P_test, t_test = 0.1, 0.5
alpha = kappa_low / c


def fraction_left(tau):
    x = a / np.sqrt(4 * alpha * tau)
    return erf(x) - 2 * x / np.sqrt(np.pi) * np.exp(-x**2)


kernel_rise = P_test / (volume * c) * quad(fraction_left, 0, t_test)[0]
solver_rise = heat_dome(lambda t: P_test, kappa_low, 0.0, t_test)[2] - T0
assert abs(solver_rise / kernel_rise - 1) < 0.01

# Adiabatic melting energy from the solver with almost no heat flow between
# its 0.5 nm cells. These cells do not resolve the thin layer at the dome edge.
# With that layer resolved, melting the full dome volume takes about 0.045 pJ,
# or 1.7 E_melt, even as kappa tends to 0. So this tests the energy bookkeeping,
# not a physical limit of weak conduction.
# The tolerance covers one time step and the small leak between cells.
weak = heat_dome(lambda t: cell_power(t, R), kappa_low * 1e-4, L, 0.2)[0]
assert weak is not None and abs(weak[0] / E_melt - 1) < 0.015
assert abs(quad(lambda z: np.pi * (a**2 - z**2), 0, a)[0] / volume - 1) < 1e-9

# Steady rise from a direct sum over point sources in the mirrored ball.
x, w = np.polynomial.legendre.leggauss(400)
radius, w_radius = 0.5 * a * (x + 1), 0.5 * a * w


def point_source_rise(r, power, kappa):
    distance = np.sqrt(r**2 + radius[:, None]**2
                       - 2 * r * radius[:, None] * x[None, :])
    total = (w_radius * 2 * np.pi * radius**2) @ (1 / distance) @ w
    return power / volume * total / (4 * np.pi * kappa)


edge_formula = P_test / (2 * np.pi * kappa_low * a)
centre_formula = 1.5 * edge_formula
assert abs(point_source_rise(a, P_test, kappa_low) / edge_formula - 1) < 2e-3
assert abs(point_source_rise(0.0, P_test, kappa_low)
           / centre_formula - 1) < 1e-6

# Fast discharge: does the dome melt in spite of conduction?
fast = {}
for kappa in (kappa_low, kappa_high):
    fast[kappa] = heat_dome(lambda t: cell_power(t, R), kappa, L, 1.5)
    assert fast[kappa][0] is not None
    assert E_melt < fast[kappa][0][0] < E_cell
coarse = heat_dome(lambda t: cell_power(t, R), kappa_low, L, 1.5, dr=1.0)
grid_change = abs(coarse[0][0] / fast[kappa_low][0][0] - 1)
assert grid_change < 0.10   # the front advances cell by cell on the grid

# Slow discharge: same released energy, ten times the resistance.
R_slow = 10.0
P_hold_low = 2 * np.pi * kappa_low * a * dT
P_hold_high = 2 * np.pi * kappa_high * a * dT
slow = heat_dome(lambda t: cell_power(t, R_slow), kappa_high, L, 10.0,
                 dr=1.0, r_max=300.0)
E_cell_slow = quad(lambda t: cell_power(t, R_slow), 0, 40 * R_slow * C)[0]
assert abs(E_cell_slow / E_cell - 1) < 1e-6
assert cell_power(0, R_slow) < P_hold_high
assert slow[0] is None and slow[3] < volume
slow_bound = T0 + 1.5 * cell_power(0, R_slow) / (2 * np.pi * kappa_high * a)
assert slow[1] < slow_bound

# Plausibility of the thermal inputs for Ge2Sb2Te5 (rough density 6 g/cm^3).
mean_mass = (2 * 72.63 + 2 * 121.76 + 5 * 127.60) / 9
atoms_per_cm3 = 6.0 / mean_mass * constants.N_A
c_dulong_petit = 3 * constants.k * atoms_per_cm3
fusion_entropy = L / J_PER_CM3 / (atoms_per_cm3 * Tm * constants.k)
assert abs(c / J_PER_CM3 / c_dulong_petit - 1) < 0.10

# Other neglected effects.
T_use, H_amorphous = 358.0, 200.0 * J_PER_CM3
cut_warm = c * (T_use - T0) / h
cut_amorphous = H_amorphous / h
T_confined = Tm + (E_cell / volume - h) / c

# ---------------- output ----------------
print(f"Capacitance: {C:.1f} pF; voltages: {V1:.1f} V to {V2:.1f} V")
print(f"Charge released: {C * (V1 - V2):.2f} pC")
print(f"Mean voltage of the discharge: {(V1 + V2) / 2:.2f} V")
print(f"Energy released to whole path: {E_release:.3f} pJ")
print(f"Same, nonlinear path integrated: "
      f"{released_by_nonlinear_path(C):.6f} pJ")
print(f"R_on, R_s: {R_on:.1f}, {R_s:.1f} kOhm; RC: {R * C:.1f} ns")
print(f"Initial discharge current: {(V1 - V2) / R:.2f} mA")
print(f"Part at fixed cell voltage: {E_fixed_voltage:.3f} pJ")
print(f"Part in all resistances: {E_resistive:.3f} pJ")
print(f"Energy in the cell: {E_cell:.3f} pJ")
print(f"Dome radius: {a:.0f} nm; volume: {volume:.0f} nm^3")
print(f"Mean threshold field V1/a: {V1 / a * 10:.2f} MV/cm")
print(f"T0, Tm: {T0:.0f}, {Tm:.0f} K")
print(f"Heat capacity used: {c / J_PER_CM3:.2f} J/(cm^3 K)")
print(f"Dulong-Petit heat capacity: {c_dulong_petit:.2f} J/(cm^3 K)")
print(f"Latent heat used: {L / J_PER_CM3:.0f} J/cm^3")
print(f"Fusion entropy per atom: {fusion_entropy:.2f} k_B")
print(f"Sensible heat to Tm: {c * dT / J_PER_CM3:.0f} J/cm^3")
print(f"Melting enthalpy h: {h / J_PER_CM3:.0f} J/cm^3")
print(f"Adiabatic melting energy: {E_melt:.4f} pJ")
print(f"Weak conduction, edge layer unresolved: {weak[0]:.4f} pJ")
print(f"Released / melting energy: {E_release / E_melt:.1f}")
print(f"Cell energy / melting energy: {E_cell / E_melt:.1f}")
print(f"Capacitance with release = melting energy: {1e3 * C_equal:.1f} fF")
print(f"Largest dome radius by energy alone: {a_equal:.1f} nm")
print(f"Temperature if cell energy stayed in dome: {T_confined:.0f} K")
for kappa, hold in ((kappa_low, P_hold_low), (kappa_high, P_hold_high)):
    melted, highest = fast[kappa][0], fast[kappa][1]
    print(f"-- kappa = {kappa / W_PER_MK:.1f} W/(m K), R = {R:.0f} kOhm")
    print(f"Thermal time a^2 c/kappa: {a**2 * c / kappa:.2f} ns")
    print(f"Power to hold dome edge at Tm: {hold:.4f} mW")
    print(f"Time to melt dome volume: {melted[1]:.3f} ns")
    print(f"Energy delivered by then: {melted[0]:.3f} pJ")
    print(f"Ratio to adiabatic energy: {melted[0] / E_melt:.1f}")
    print(f"Centre temperature then: {melted[2]:.0f} K")
    print(f"Highest centre temperature in 1.5 ns: {highest:.0f} K")
print(f"Change of melt energy on coarser grid: {100 * grid_change:.1f} %")
print(f"Initial cell power, R = {R:.0f} kOhm: {cell_power(0, R):.3f} mW")
print(f"-- slow case: R = {R_slow:.0f} kOhm, kappa = 1.5 W/(m K)")
print(f"Cell energy, slow case: {E_cell_slow:.3f} pJ")
print(f"Initial cell power, slow case: {cell_power(0, R_slow):.4f} mW")
print(f"Highest centre temperature, slow case: {slow[1]:.0f} K")
print(f"Steady bound on it: {slow_bound:.0f} K")
print(f"Load resistor: {R_load:.0f} kOhm; settled node: {V_settled:.3f} V")
print(f"Energy fed by supply in 5 ns: {E_feed:.3f} pJ")
print(f"Melting energy cut, start at {T_use:.0f} K: {100 * cut_warm:.1f} %")
print(f"Melting energy cut, amorphous start: {100 * cut_amorphous:.1f} %")
print("checks complete")
```

Output:

```
Capacitance: 1.0 pF; voltages: 1.2 V to 0.4 V
Charge released: 0.80 pC
Mean voltage of the discharge: 0.80 V
Energy released to whole path: 0.640 pJ
Same, nonlinear path integrated: 0.640000 pJ
R_on, R_s: 0.5, 0.5 kOhm; RC: 1.0 ns
Initial discharge current: 0.80 mA
Part at fixed cell voltage: 0.320 pJ
Part in all resistances: 0.320 pJ
Energy in the cell: 0.480 pJ
Dome radius: 20 nm; volume: 16755 nm^3
Mean threshold field V1/a: 0.60 MV/cm
T0, Tm: 300, 900 K
Heat capacity used: 1.30 J/(cm^3 K)
Dulong-Petit heat capacity: 1.31 J/(cm^3 K)
Latent heat used: 800 J/cm^3
Fusion entropy per atom: 2.03 k_B
Sensible heat to Tm: 780 J/cm^3
Melting enthalpy h: 1580 J/cm^3
Adiabatic melting energy: 0.0265 pJ
Weak conduction, edge layer unresolved: 0.0266 pJ
Released / melting energy: 24.2
Cell energy / melting energy: 18.1
Capacitance with release = melting energy: 41.4 fF
Largest dome radius by energy alone: 57.8 nm
Temperature if cell energy stayed in dome: 21721 K
-- kappa = 0.5 W/(m K), R = 1 kOhm
Thermal time a^2 c/kappa: 1.04 ns
Power to hold dome edge at Tm: 0.0377 mW
Time to melt dome volume: 0.085 ns
Energy delivered by then: 0.051 pJ
Ratio to adiabatic energy: 1.9
Centre temperature then: 2016 K
Highest centre temperature in 1.5 ns: 4986 K
-- kappa = 1.5 W/(m K), R = 1 kOhm
Thermal time a^2 c/kappa: 0.35 ns
Power to hold dome edge at Tm: 0.1131 mW
Time to melt dome volume: 0.104 ns
Energy delivered by then: 0.062 pJ
Ratio to adiabatic energy: 2.3
Centre temperature then: 1906 K
Highest centre temperature in 1.5 ns: 2449 K
Change of melt energy on coarser grid: 2.8 %
Initial cell power, R = 1 kOhm: 0.640 mW
-- slow case: R = 10 kOhm, kappa = 1.5 W/(m K)
Cell energy, slow case: 0.480 pJ
Initial cell power, slow case: 0.0640 mW
Highest centre temperature, slow case: 653 K
Steady bound on it: 809 K
Load resistor: 20 kOhm; settled node: 0.438 V
Energy fed by supply in 5 ns: 0.081 pJ
Melting energy cut, start at 358 K: 4.8 %
Melting energy cut, amorphous start: 12.7 %
checks complete
```
